Dear colleague,

Direct Auger recombination in parabolic bands costs the carriers a minimum kinetic energy, and a phonon removes that cost. I derive both coefficients from one model Hamiltonian, find the temperature below which the phonon-assisted one is larger, and put in numbers for a silicon-like model.

\textbf{1. Premises and conventions}

The conduction and valence edges lie at the same point of $k$ space, with isotropic effective masses $m_e$ and $m_h$ and gap $E_g$. Electron energies are counted upward from the conduction edge, $\varepsilon(k)=\hbar^2k^2/2m_e$. Hole energies are counted downward from the valence edge, and the wavevector of a hole is minus that of the empty valence state. I write $\mu=m_e/m_h$ and $\theta=k_BT$. The carriers are non-degenerate, without spin polarisation, and Maxwell--Boltzmann distributed at temperature $T$. The final electron states are empty.

In the eeh process two electrons and a hole go in and one energetic electron comes out. The coefficient $C$ is defined by the rate per volume $R=Cn^2p$, where $n$ and $p$ are the electron and hole densities. The screened Coulomb interaction, together with the Bloch overlaps, is replaced by a contact vertex of constant strength $M$ (energy times volume). In a crystal of volume $\Omega$ it reads
\begin{equation}
H_A=\frac{M}{\Omega}\sum_{\sigma}\sum_{k_1k_2k_h}
c^\dagger_{k_1+k_2+k_h,-\sigma}\,d_{k_h\sigma}\,c_{k_1\sigma}\,c_{k_2,-\sigma}+\mathrm{h.c.}
\end{equation}
Here $d_{k_h\sigma}$ removes a hole that an electron of spin $\sigma$ can fill. The two incoming electrons have opposite spins, because a contact vertex contains the product of two field operators at one point, and this product vanishes for equal spins.

The phonons have one energy $\hbar\omega<E_g$ and thermal occupation $N=1/(e^{\hbar\omega/\theta}-1)$. They couple to conduction electrons, and the hole coupling is set to zero:
\begin{equation}
H_p=\frac{\gamma}{\sqrt\Omega}\sum_{kq\sigma}c^\dagger_{k+q,\sigma}c_{k\sigma}\,(b_q+b^\dagger_{-q}).
\end{equation}
The constant $\gamma$ has the dimension of energy times the square root of volume.

\textbf{2. The direct coefficient and its threshold}

For a given hole spin $\sigma$ the densities of the three partners are $n/2$, $n/2$ and $p/2$. The sum over the two values of $\sigma$ gives $2(n/2)^2(p/2)=n^2p/4$. Fermi's golden rule with the matrix element $M/\Omega$ then yields
\begin{equation}
C_{\rm dir}=\frac14\,\frac{2\pi}{\hbar}M^2
\left\langle\delta\big(\varepsilon(K)-E_g-E_i\big)\right\rangle .
\end{equation}
Here $K$ is the magnitude of $\mathbf k_1+\mathbf k_2+\mathbf k_h$, $E_i$ is the total kinetic energy of the three incoming carriers, and the brackets denote the thermal average over them. The volume has cancelled: the sums over initial states give $\Omega^3$, the squared matrix element gives $\Omega^{-2}$, and the rate is taken per volume.

To do the average, separate the common motion from the relative motion. With $m_t=2m_e+m_h$ define
\begin{equation}
\mathbf p_1=\tfrac12(\mathbf k_1-\mathbf k_2),\qquad
\mathbf p_2=\frac{m_h(\mathbf k_1+\mathbf k_2)-2m_e\mathbf k_h}{m_t}.
\end{equation}
The change of variables to $(\mathbf K,\mathbf p_1,\mathbf p_2)$ has unit Jacobian, and expansion of the squares gives
\begin{equation}
E_i=X+W,\quad X=\frac{\hbar^2K^2}{2m_t},\quad
W=\frac{\hbar^2p_1^2}{m_e}+\frac{\hbar^2p_2^2\,m_t}{4m_em_h}.
\end{equation}
The Boltzmann factor splits into a function of $X$ times a function of $W$, so the two energies are independent. Three quadratic terms enter $X$ and six enter $W$. Their normalised distributions are therefore
\begin{equation}
P(X)=\frac{2}{\sqrt\pi}\frac{\sqrt X}{\theta^{3/2}}e^{-X/\theta},\qquad
P(W)=\frac{W^2}{2\theta^3}e^{-W/\theta}.
\end{equation}

The final electron carries the whole wavevector $\mathbf K$, so its energy is $\varepsilon(K)=(m_t/m_e)X=(2+1/\mu)X$. Energy conservation, $\varepsilon(K)=E_g+X+W$, becomes
\begin{equation}
X=a(E_g+W),\qquad a=\frac{\mu}{1+\mu}.
\end{equation}
The kinetic energy that the carriers must bring is thus
\begin{equation}
E_i=aE_g+(1+a)W\;\ge\;aE_g=\frac{\mu E_g}{1+\mu}.
\end{equation}
This is the Auger threshold. It is reached at $W=0$, where the relative wavevectors vanish and the three carriers move with one common velocity.

The delta function equals $a\,\delta(X-a(E_g+W))$. I insert the distributions, do the $X$ integral, and set $w=W/\theta$, $G=E_g/\theta$ and $b=1+a$:
\begin{equation}
C_{\rm dir}=\frac{\sqrt\pi\,M^2a^{3/2}}{2\hbar\theta}\,e^{-aE_g/\theta}J,\qquad
J=\int_0^\infty w^2\sqrt{G+w}\;e^{-bw}\,dw .
\end{equation}

The integral holds no further exponential dependence on $G$. From $\sqrt G\le\sqrt{G+w}\le\sqrt G\,(1+w/2G)$ and the elementary integrals $\int_0^\infty w^2e^{-bw}dw=2/b^3$ and $\int_0^\infty w^3e^{-bw}dw=6/b^4$ it follows that
\begin{equation}
J=\frac{2\sqrt G}{b^3}F,\qquad 1\le F\le 1+\frac{3}{2bG}.
\end{equation}
Hence $C_{\rm dir}$ is the activated factor $\exp[-\mu E_g/((1+\mu)\theta)]$ times a prefactor that varies as $\theta^{-3/2}$, apart from the bounded factor $F$.

\textbf{3. The phonon-assisted coefficient}

Now place all three incoming carriers at their band edges, with zero wavevector and zero kinetic energy. The direct process is then forbidden: momentum conservation would leave the final electron at $k=0$ with energy zero, while energy conservation demands $E_g$. With a phonon the final electron can have a wavevector $k$, and the phonon balances the momentum. The energy condition is
\begin{equation}
\varepsilon(k)=E_g\mp\hbar\omega,
\end{equation}
with the upper sign for emission and the lower for absorption. It has a solution for either sign because $\hbar\omega<E_g$. No kinetic energy is asked of the carriers, so there is no threshold.

I take the band-edge value of the rate as the phonon-assisted coefficient $C_{\rm ph}$. This is a further premise: the kinetic energies and wavevectors of the incoming carriers are set to zero in this term, while the phonon occupation keeps its temperature dependence.

The transition is of second order, once in $H_A$ and once in $H_p$. Three intermediate states connect the initial to the final state. The energy denominators below are the initial energy minus the intermediate one, with phonons included.

(i) The Auger vertex acts first. It leaves one electron at $k=0$ with energy zero, which the phonon then scatters to $k$. The initial energy is $E_g$, so the denominator is $+E_g$.

(ii) The phonon first scatters the electron of spin $-\sigma$ to $k$, and the Auger vertex acts afterwards. The intermediate state lies above the initial one by $\varepsilon(k)\pm\hbar\omega=(E_g\mp\hbar\omega)\pm\hbar\omega=E_g$, so the denominator is $-E_g$.

(iii) The phonon first scatters the electron of spin $\sigma$ to $k$. This electron then fills the hole, and the contact vertex passes the wavevector $k$ to the other electron. The denominator is again $-E_g$.

The Auger vertex does not depend on wavevectors, and $H_p$ replaces one electron operator by another of the same spin without reordering them. All three paths therefore carry the same product of matrix elements with the same sign. The amplitude is
\begin{equation}
A_\pm=\frac{M\gamma}{\Omega^{3/2}}\sqrt{N+\tfrac12\pm\tfrac12}
\left(\frac1{E_g}-\frac1{E_g}-\frac1{E_g}\right)
=-\frac{M\gamma}{\Omega^{3/2}E_g}\sqrt{N+\tfrac12\pm\tfrac12}.
\end{equation}
Two of the paths cancel, and one off-shell denominator of size $E_g$ survives.

The final electron has a fixed spin, so the density of states per spin and volume enters:
\begin{equation}
D(E)=\frac{(2m_e)^{3/2}\sqrt E}{4\pi^2\hbar^3}.
\end{equation}
The sum over final wavevectors gives $\Omega\int D(E)\,dE$, which makes the powers of $\Omega$ cancel as before. Emission and absorption end in different phonon states, so their rates add:
\begin{equation}
C_{\rm ph}=\frac14\,\frac{2\pi}{\hbar}\,\frac{M^2\gamma^2}{E_g^2}
\Big[(N+1)D(E_g-\hbar\omega)+N\,D(E_g+\hbar\omega)\Big].
\end{equation}

The constant $\gamma$ can be traded for a scattering rate. Let $\Gamma_0=(2\pi/\hbar)\gamma^2D(E_g)$. This is the golden-rule rate at which an electron of energy $E_g+\hbar\omega$ emits a phonon spontaneously and lands at energy $E_g$. Since $D$ varies as $\sqrt E$,
\begin{equation}
C_{\rm ph}=\frac{M^2\Gamma_0}{4E_g^2}\,s,\qquad s=(N+1)A+NB,
\end{equation}
\begin{equation}
A=\sqrt{1-\hbar\omega/E_g},\qquad B=\sqrt{1+\hbar\omega/E_g}.
\end{equation}
The temperature enters through $N$ alone. As $T\to0$ the coefficient tends to $M^2\Gamma_0A/4E_g^2$, which is not zero. At fixed $M$, $\gamma$ and $m_e$ the rate $\Gamma_0$ grows as $\sqrt{E_g}$, so for $\hbar\omega/E_g\to0$ the coefficient varies as $(2N+1)E_g^{-3/2}$.

\textbf{4. Where the phonon-assisted process takes over}

The vertex strength $M$ drops out of the ratio of the two coefficients:
\begin{equation}
r=\frac{C_{\rm dir}}{C_{\rm ph}}
=\Lambda\,\frac{G^{3/2}F}{s}\,e^{-aG},\qquad
\Lambda=\frac{4\sqrt\pi\,a^{3/2}}{b^3}\,\frac{E_g}{\hbar\Gamma_0}.
\end{equation}
Call the factor in front of the exponential $Q=\Lambda G^{3/2}F/s$. The two coefficients are equal at a temperature $T_x$ that satisfies
\begin{equation}
k_BT_x=\frac{\mu E_g}{(1+\mu)\ln Q(T_x)} .
\end{equation}
This is an implicit equation, since $Q$ depends on temperature, and a solution requires $Q(T_x)>1$.

To conclude that phonons win everywhere below $T_x$, I need $r$ to rise with temperature there. Hold $E_g$, $\omega$ and $\Gamma_0$ fixed. Written with $W$ as the integration variable, $C_{\rm dir}$ is proportional to $\theta^{-9/2}\int_0^\infty W^2\sqrt{E_g+W}\,e^{-(aE_g+bW)/\theta}dW$. Its logarithmic slope is
\begin{equation}
\frac{d\ln C_{\rm dir}}{d\ln T}=-\frac92+aG+\frac{b\overline W}{\theta}\;\ge\;aG-\frac32,
\end{equation}
where $\overline W$ is the mean of $W$ under the integrand. Without the square root this mean would be $3\theta/b$. The square root grows with $W$ and so shifts the mean upward, which gives the inequality.

For the phonon factor put $y=\hbar\omega/\theta$, so that $dN/d\ln T=yN(N+1)$. Since $B\ge A$, one has $s=A+N(A+B)\ge A(2N+1)$, and therefore
\begin{equation}
\frac{d\ln s}{d\ln T}\le\frac{A+B}{A}\,\frac{yN(N+1)}{2N+1}
=\frac{A+B}{2A}\,\frac{y}{\sinh y}\le\frac{A+B}{2A}.
\end{equation}
The ratio $r$ thus rises with temperature as long as $T<T_m$, with
\begin{equation}
k_BT_m=\frac{aE_g}{\frac32+\frac{A+B}{2A}}.
\end{equation}
As $T\to0$ the exponential drives $r$ to zero, while $s$ tends to $A>0$. A crossover below $T_m$ is therefore the single one in that range, and the phonon-assisted coefficient is the larger one at every temperature beneath it.

The ehh process, with two holes and one electron coming in, follows from the particle--hole mirror of the model. The masses are exchanged and the phonons couple to holes instead of electrons. Its threshold fraction is $a_h=m_h/(m_e+m_h)=1/(1+\mu)$.

\textbf{5. Numbers for a silicon-like model}

Silicon supplies two inputs, both at 300 K: the gap 1.12 eV (compiled value, Wing 2021) and the TO frequency 517 cm$^{-1}$ (compiled value, Ioffe Institute), which gives $\hbar\omega$ = 64.1 meV. The rest is assumed: a mass ratio $\mu$ = 0.6, a scattering rate $\Gamma_0$ = 10¹⁴ s$^{-1}$ for electrons and likewise for holes in the mirror model, and a phonon-assisted coefficient of 10⁻³¹ cm$^6$/s at 300 K for both eeh and ehh. The last assumption fixes the vertex strength at $M=2E_g\sqrt{C_{\rm ph}/(\Gamma_0s)}$ = 0.0659 eV nm$^3$.

At 300 K the model gives:

\begin{tabular}{lll}
 & eeh & ehh\\
threshold (eV) & 0.420 & 0.700\\
Boltzmann factor at threshold & 8.80 × 10⁻⁸ & 1.74 × 10⁻¹²\\
$C_{\rm dir}$ (cm$^6$/s) & 2.37 × 10⁻³⁵ & 6.10 × 10⁻⁴⁰\\
$C_{\rm dir}/C_{\rm ph}$ & 2.37 × 10⁻⁴ & 6.10 × 10⁻⁹
\end{tabular}

Both direct coefficients are less than a hundredth of the phonon-assisted one, so in this model the coefficients at 300 K are set by phonon assistance. Cooling to $T\to0$ would lower $C_{\rm ph}$ by the factor $A/s$ = 0.842, whereas $C_{\rm dir}$ would vanish.

For the eeh crossover I keep the gap, the phonon energy and $\Gamma_0$ at their values above. The lower bound $F=1$ underestimates $C_{\rm dir}$ and yields an upper limit for $T_x$. The upper bound $F=1+3/(2bG)$ yields a lower limit. The model's crossover lies between 872 K and 891 K, below $T_m$ = 1930 K. Beneath it, phonon-assisted eeh recombination is the faster channel.